# Does carrier loss after hydrogenating silicon prove compensation?: test program

```python
# RESULT UNDER TEST
# Hydrogen removes the same number of electrons from n-type silicon whether it
# sits as isolated H- (compensation) or in neutral donor-hydrogen pairs, but the
# density of charged scatterers differs:
#   n = N_D - N_H,   N_ion = N_D + N_H*(1 - 2 f),   f = paired fraction of H.
# Screened-Coulomb momentum relaxation rate (Born approximation):
#   1/tau = N_ion e^4 g(b) / (16 pi sqrt(2m) eps^2 E^1.5),
#   g(b) = ln(1+b) - b/(1+b),  b = 8 m E L^2/hbar^2,  L = Debye length.
# Compensation raises the rate; pairing lowers it if b exceeds a threshold b*.
# SI units inside; x = E/kT; densities are printed in cm^-3.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gamma, spherical_jn, spherical_yn

e, hbar, kB, m0 = const.e, const.hbar, const.k, const.m_e
EPS_R = 11.7
eps = EPS_R * const.epsilon_0
T0, MASS, MU_LATTICE = 300.0, 0.3 * m0, 0.14      # K, kg, m^2/Vs
N_D, N_H = 1e23, 6e22                           # m^-3
DIPOLE_LENGTH = 0.4e-9                          # m
DONOR_DEPTH = 0.045 * e                         # J
CM3 = 1e-6                                      # m^-3 to cm^-3


def nodes(count, upper):
    t, w = np.polynomial.legendre.leggauss(count)
    return 0.5 * upper * (t + 1), 0.5 * upper * w


def ion_density(f):
    return N_D + N_H * (1 - 2 * f)


def debye_length(n, T=T0):
    return np.sqrt(eps * kB * T / (e**2 * n))


def screening_b(E, n, T=T0, m=MASS):
    return 8 * m * E * debye_length(n, T)**2 / hbar**2


def g_log(b):
    return np.log1p(b) - b / (1 + b)


def coulomb_prefactor(E, m=MASS):
    return e**4 / (16 * np.pi * np.sqrt(2 * m) * eps**2 * E**1.5)


T_NODES, T_WEIGHTS = nodes(200, 1.0)


def dipole_form(qd):
    # orientation average of |1 - exp(i q.d)|^2
    return 2 * (1 - np.sinc(qd / np.pi))


def g_dipole(E, n, T=T0, m=MASS):
    # replaces g(b) for a pair of opposite charges at random orientation
    E = np.atleast_1d(E)[:, None]
    t = T_NODES[None, :]
    q = 2 * np.sqrt(2 * m * E) / hbar * t
    b = screening_b(E, n, T, m)
    kernel = 2 * t**3 * dipole_form(q * DIPOLE_LENGTH) / (t**2 + 1 / b)**2
    return kernel @ T_WEIGHTS


def total_rate(x, n_ion, n, T=T0, m=MASS, lattice="acoustic",
               cutoff="debye", n_pair=0.0):
    E = x * kB * T
    if cutoff == "debye":
        log_term = g_log(screening_b(E, n, T, m))
    else:  # largest impact parameter = half the mean ion spacing
        r_max = 0.5 * n_ion**(-1 / 3)
        log_term = np.log1p((2 * E * 4 * np.pi * eps * r_max / e**2)**2)
    rate = coulomb_prefactor(E, m) * n_ion * log_term
    if n_pair > 0:
        rate = rate + coulomb_prefactor(E, m) * n_pair * g_dipole(E, n, T, m)
    mu_l = MU_LATTICE * (T0 / T)**1.5
    if lattice == "acoustic":
        tau0 = mu_l * m / e * 3 * np.sqrt(np.pi) / 4
        return rate + np.sqrt(x) / tau0
    return rate + e / (m * mu_l)


def transport(n_ion, n, count=400, m=MASS, **options):
    s, w = nodes(count, 6.5)
    x = s**2
    tau = 1 / total_rate(x, n_ion, n, m=m, **options)
    weight = w * 2 * s * x**1.5 * np.exp(-x) / gamma(2.5)
    mean, mean_sq = np.sum(weight * tau), np.sum(weight * tau**2)
    return e / m * mean, mean_sq / mean**2


# ---- counting: conservation laws solved symbolically
P, H, PH, n_s, nd, nh, fs = sp.symbols("P H PH n nd nh f")
sol = sp.solve([P + PH - nd, H + PH - nh, PH - fs * nh, n_s + H - P],
               [P, H, PH, n_s], dict=True)[0]
assert sp.simplify(sol[n_s] - (nd - nh)) == 0
for f_try in (0.0, 0.3, 1.0):
    value = (sol[P] + sol[H]).subs({nd: N_D, nh: N_H, fs: f_try})
    assert abs(float(value) / ion_density(f_try) - 1) < 1e-12
n_after = N_D - N_H

# ---- rate from the golden rule with a numerical Fourier transform
A_NODES, A_WEIGHTS = nodes(80, 1.0)
S_NODES, S_WEIGHTS = nodes(700, 40.0)


def golden_rate(E, n_ion, n, m=MASS):
    k = np.sqrt(2 * m * E) / hbar
    L = debye_length(n)
    q = 2 * k * A_NODES
    radial = np.sin(np.outer(q * L, S_NODES)) @ (S_WEIGHTS * np.exp(-S_NODES))
    V_q = e**2 / (eps * q) * L * radial
    dos = m * k / (2 * np.pi**2 * hbar**2)
    angular = np.sum(A_WEIGHTS * 4 * A_NODES**3 * V_q**2)
    return n_ion * 2 * np.pi / hbar * dos * angular


E3 = 3 * kB * T0
for x_try, n_try in ((1.0, N_D), (3.0, N_D), (3.0, n_after)):
    E = x_try * kB * T0
    formula = coulomb_prefactor(E) * N_D * g_log(screening_b(E, n_try))
    assert abs(golden_rate(E, N_D, n_try) / formula - 1) < 1e-4

# ---- threshold for pairing: derivative root against direct maximum search
b_star = brentq(lambda b: g_log(b) - b**2 / (1 + b)**2, 0.5, 20)
c_screen = screening_b(E3, 1.0)                 # b = c_screen / n
scale = golden_rate(E3, c_screen / 2, c_screen / 2)
best = minimize_scalar(
    lambda y: -golden_rate(E3, c_screen / np.exp(y), c_screen / np.exp(y)) / scale,
    bounds=(np.log(0.3), np.log(30)), method="bounded")
assert abs(np.exp(best.x) / b_star - 1) < 5e-3


def halving_ratio(b0):
    n0 = c_screen / b0
    return golden_rate(E3, n0 / 2, n0 / 2) / golden_rate(E3, n0, n0)


assert halving_ratio(1.0) > 1 > halving_ratio(10.0)

# ---- ion-spacing cutoff: formula against the Rutherford angular integral
y_cut = 12.0
sigma_num = quad(lambda th: (1 - np.cos(th)) * 2 * np.pi * np.sin(th)
                 / (4 * np.sin(th / 2)**4), 2 * np.arctan(1 / y_cut), np.pi)[0]
assert abs(sigma_num / (2 * np.pi * np.log1p(y_cut**2)) - 1) < 1e-6

# ---- orientation average of the dipole factor
for qd in (0.1, 0.7, 2.0):
    average = 0.5 * quad(lambda c: abs(1 - np.exp(1j * qd * c))**2, -1, 1)[0]
    assert abs(average / dipole_form(qd) - 1) < 1e-8

# ---- three states of the sample
states = {"before": (N_D, N_D), "paired": (ion_density(1), n_after),
          "compensated": (ion_density(0), n_after)}
result = {name: transport(*args) for name, args in states.items()}
mu_before = result["before"][0]
assert result["paired"][0] > mu_before > result["compensated"][0]
hall = {name: mu * r for name, (mu, r) in result.items()}
assert hall["paired"] > hall["before"] > hall["compensated"]
node_shift = max(abs(transport(*a, count=200)[0] / result[s][0] - 1)
                 for s, a in states.items())
assert node_shift < 1e-4

# ---- mobility and Hall factor from a 3D velocity sum in a magnetic field
# One isotropic mass is used. Silicon's ellipsoidal valleys lower the Hall factor
# to about 0.9, so the measured Hall density lies above n, not below it.
axis = (np.arange(60) - 29.5) * 0.2
ux, uy, uz = (a.ravel() for a in np.meshgrid(axis, axis, axis, indexing="ij"))
u2 = ux**2 + uy**2 + uz**2
prob = np.exp(-u2)
prob /= prob.sum()
for name, args in states.items():
    rate = total_rate(u2, *args)
    omega = 1e11                                # cyclotron frequency, 1/s
    matrix = np.empty((u2.size, 2, 2))
    matrix[:, 0, 0] = matrix[:, 1, 1] = rate
    matrix[:, 0, 1], matrix[:, 1, 0] = omega, -omega
    inverse = np.linalg.inv(matrix)
    u = np.stack([ux, uy], axis=1)
    drift = np.einsum("nk,nkj->nj", u, inverse)
    S = (u * prob[:, None]).T @ drift
    mu_sum = 2 * e / MASS * S[0, 0]
    r_sum = abs(np.linalg.inv(S)[0, 1]) / (2 * omega)
    assert abs(mu_sum / result[name][0] - 1) < 5e-3
    assert abs(r_sum / result[name][1] - 1) < 5e-3

# ---- paired fraction that leaves the mobility unchanged
f_same = brentq(lambda f: transport(ion_density(f), n_after)[0] - mu_before, 0, 1)
b0, b1 = screening_b(E3, N_D), screening_b(E3, n_after)
f_same_3kT = 0.5 * (1 - N_D / N_H * (g_log(b0) / g_log(b1) - 1))
assert f_same > 0.5 and f_same_3kT > 0.5
rate_ratio_check = (golden_rate(E3, ion_density(f_same_3kT), n_after)
                    / golden_rate(E3, N_D, N_D))
assert abs(rate_ratio_check - 1) < 1e-3

# ---- beyond the Born approximation: partial waves (lengths in nm)
bohr = 4 * np.pi * eps * hbar**2 / (MASS * e**2) * 1e9


def partial_wave_sigma(sign, L, k, a=bohr, h=0.05):
    # sign = -1 attractive, +1 repulsive; momentum-transfer cross section, nm^2
    l = np.arange(int(8 * k * L) + 11)
    steps = int(12 * L / h)

    def numerov_t(r):
        return h**2 / 12 * (l * (l + 1) / r**2
                            + sign * 2 / (a * r) * np.exp(-r / L) - k**2)

    inv_ratio = np.zeros(l.size)
    with np.errstate(divide="ignore", invalid="ignore"):
        for i in range(1, steps + 1):
            t = numerov_t(i * h)
            ratio = (2 + 10 * t) / (1 - t) - inv_ratio
            inv_ratio = np.where(t > 0.4, 0.0, 1 / ratio)
    r1, r2 = steps * h, (steps + 1) * h
    rho = ratio * (1 - t) / (1 - numerov_t(r2))
    top = r2 * spherical_jn(l, k * r2) - rho * r1 * spherical_jn(l, k * r1)
    low = r2 * spherical_yn(l, k * r2) - rho * r1 * spherical_yn(l, k * r1)
    delta = np.arctan(top / low)
    return 4 * np.pi / k**2 * np.sum((l[:-1] + 1) * np.sin(np.diff(delta))**2)


def born_sigma(L, k, a=bohr):
    return 2 * np.pi * g_log(4 * k**2 * L**2) / (a**2 * k**4)


L0, L1 = debye_length(N_D) * 1e9, debye_length(n_after) * 1e9
k3 = np.sqrt(2 * MASS * E3) / hbar * 1e-9
weak = 0.5 * sum(partial_wave_sigma(s, L0, k3, a=30 * bohr) for s in (-1, 1))
assert abs(weak / born_sigma(L0, k3, a=30 * bohr) - 1) < 5e-3
wave = {}
for x_try in (1.5, 3.0, 6.0):
    k = k3 * np.sqrt(x_try / 3)
    att0 = partial_wave_sigma(-1, L0, k)
    att1, rep1 = partial_wave_sigma(-1, L1, k), partial_wave_sigma(1, L1, k)
    pair_ratio = n_after * att1 / (N_D * att0)
    comp_ratio = (N_D * att1 + N_H * rep1) / (N_D * att0)
    assert pair_ratio < 1 < comp_ratio
    born0, born1 = born_sigma(L0, k), born_sigma(L1, k)
    wave[x_try] = (att1 / born1, rep1 / born1, pair_ratio, comp_ratio,
                   n_after * born1 / (N_D * born0),
                   ion_density(0) * born1 / (N_D * born0))
fine = partial_wave_sigma(-1, L0, k3, h=0.025)
step_shift = abs(partial_wave_sigma(-1, L0, k3) / fine - 1)
assert step_shift < 5e-3

# ---- size of other neglected effects
variations = {"mass 0.26 m0": dict(m=0.26 * m0), "mass 0.33 m0": dict(m=0.33 * m0),
              "flat lattice time": dict(lattice="flat"),
              "ion-spacing cutoff": dict(cutoff="spacing"), "T = 200 K": dict(T=200.0)}
varied = {}
for label, options in variations.items():
    mu = [transport(*states[s], **options)[0] for s in states]
    varied[label] = (mu[1] / mu[0], mu[2] / mu[0])
    assert varied[label][0] > 1 > varied[label][1]
mu_dipole = transport(*states["paired"], n_pair=N_H)[0]
assert mu_before < mu_dipole < result["paired"][0]
dipole_relative = g_dipole(E3, n_after)[0] / g_log(b1)

N_c = 12 * (MASS * kB * T0 / (2 * np.pi * hbar**2))**1.5


def electrons(donors, acceptors):
    factor = 2 / N_c * np.exp(DONOR_DEPTH / (kB * T0))
    return brentq(lambda n: n + acceptors - donors / (1 + factor * n),
                  0, donors - acceptors)


real_n = {"before": electrons(N_D, 0), "paired": electrons(n_after, 0),
          "compensated": electrons(N_D, N_H)}

# ---- printed numbers
print(f"Inputs: T = {T0:.0f} K, mass = {MASS/m0:.2f} m0, eps_r = {EPS_R}")
print(f"Lattice mobility input = {MU_LATTICE*1e4:.0f} cm2/Vs")
print(f"N_D = {N_D*CM3:.2e}, N_H = {N_H*CM3:.2e} cm^-3")
print(f"kT = {kB*T0/e*1e3:.2f} meV; 3kT = {E3/e*1e3:.2f} meV")
print(f"Wave number at 3kT = {k3:.3f} 1/nm; scaled Bohr radius = {bohr:.3f} nm")
print(f"Debye length before, after = {L0:.2f}, {L1:.2f} nm")
print(f"b at 3kT before, after = {b0:.1f}, {b1:.1f}")
print(f"g(b) at 3kT before, after = {g_log(b0):.3f}, {g_log(b1):.3f}")
print(f"Threshold b* = {b_star:.3f} (search: {np.exp(best.x):.3f})")
print(f"Energy where initial b = b*: {3*b_star/b0:.4f} kT")
print(f"Density where b(3kT) = b*: {c_screen/b_star*CM3:.2e} cm^-3")
print(f"Rate ratio on halving n=N_ion: b=1 {halving_ratio(1):.3f}, "
      f"b=10 {halving_ratio(10):.3f}")
for name, (n_ion, n) in states.items():
    mu, r = result[name]
    imp = coulomb_prefactor(E3) * n_ion * g_log(screening_b(E3, n))
    print(f"{name}: n = {n*CM3:.2e}, N_ion = {n_ion*CM3:.2e} cm^-3")
    print(f"  impurity rate at 3kT = {imp:.3e} 1/s")
    print(f"  mobility = {mu*1e4:.1f} cm2/Vs, ratio to before = {mu/mu_before:.3f}")
    print(f"  Hall factor (isotropic mass) = {r:.3f}, Hall mobility = {hall[name]*1e4:.1f} cm2/Vs")
    print(f"  Hall density = {n/r*CM3:.3e} cm^-3, "
          f"resistivity = {100/(e*n*mu):.4f} ohm cm")
print(f"Paired fraction for unchanged mobility = {f_same:.3f}")
print(f"Paired fraction for unchanged rate at 3kT = {f_same_3kT:.3f}")
print("Partial waves: sigma/Born for P+, H- (after); rate ratios to before")
for x_try, v in wave.items():
    print(f"  E = {x_try:.1f} kT: P+ {v[0]:.3f}, H- {v[1]:.3f}; "
          f"paired {v[2]:.3f} (Born {v[4]:.3f}), comp. {v[3]:.3f} (Born {v[5]:.3f})")
print("Mobility ratios to before (paired, compensated) for changed models:")
for label, (pair, comp) in varied.items():
    print(f"  {label}: {pair:.3f}, {comp:.3f}")
print(f"Pair dipole length = {DIPOLE_LENGTH*1e9:.1f} nm; "
      f"rate per pair / per ion at 3kT = {dipole_relative:.4f}")
print(f"Paired mobility with dipoles = {mu_dipole*1e4:.1f} cm2/Vs")
print(f"N_c = {N_c*CM3:.2e} cm^-3; n/N_c before = {N_D/N_c:.4f}")
print(f"Electrons with donor depth {DONOR_DEPTH/e*1e3:.0f} meV (cm^-3): "
      + ", ".join(f"{s} {v*CM3:.3e}" for s, v in real_n.items()))
print(f"Relative shift, 200 to 400 energy nodes = {node_shift:.1e}")
print(f"Relative shift, radial step 0.05 to 0.025 nm = {step_shift:.1e}")
print("OK")
```

Printed output:

```
Inputs: T = 300 K, mass = 0.30 m0, eps_r = 11.7
Lattice mobility input = 1400 cm2/Vs
N_D = 1.00e+17, N_H = 6.00e+16 cm^-3
kT = 25.85 meV; 3kT = 77.56 meV
Wave number at 3kT = 0.781 1/nm; scaled Bohr radius = 2.064 nm
Debye length before, after = 12.93, 20.44 nm
b at 3kT before, after = 408.3, 1020.8
g(b) at 3kT before, after = 5.017, 5.930
Threshold b* = 2.163 (search: 2.163)
Energy where initial b = b*: 0.0159 kT
Density where b(3kT) = b*: 1.89e+19 cm^-3
Rate ratio on halving n=N_ion: b=1 1.118, b=10 0.703
before: n = 1.00e+17, N_ion = 1.00e+17 cm^-3
  impurity rate at 3kT = 5.985e+11 1/s
  mobility = 964.0 cm2/Vs, ratio to before = 1.000
  Hall factor (isotropic mass) = 1.022, Hall mobility = 985.3 cm2/Vs
  Hall density = 9.784e+16 cm^-3, resistivity = 0.0647 ohm cm
paired: n = 4.00e+16, N_ion = 4.00e+16 cm^-3
  impurity rate at 3kT = 2.830e+11 1/s
  mobility = 1102.5 cm2/Vs, ratio to before = 1.144
  Hall factor (isotropic mass) = 1.031, Hall mobility = 1136.3 cm2/Vs
  Hall density = 3.881e+16 cm^-3, resistivity = 0.1415 ohm cm
compensated: n = 4.00e+16, N_ion = 1.60e+17 cm^-3
  impurity rate at 3kT = 1.132e+12 1/s
  mobility = 807.5 cm2/Vs, ratio to before = 0.838
  Hall factor (isotropic mass) = 1.033, Hall mobility = 834.1 cm2/Vs
  Hall density = 3.873e+16 cm^-3, resistivity = 0.1932 ohm cm
Paired fraction for unchanged mobility = 0.652
Paired fraction for unchanged rate at 3kT = 0.628
Partial waves: sigma/Born for P+, H- (after); rate ratios to before
  E = 1.5 kT: P+ 0.888, H- 0.725; paired 0.475 (Born 0.484), comp. 1.769 (Born 1.937)
  E = 3.0 kT: P+ 0.941, H- 0.838; paired 0.466 (Born 0.473), comp. 1.789 (Born 1.891)
  E = 6.0 kT: P+ 0.971, H- 0.913; paired 0.460 (Born 0.464), comp. 1.798 (Born 1.856)
Mobility ratios to before (paired, compensated) for changed models:
  mass 0.26 m0: 1.134, 0.843
  mass 0.33 m0: 1.150, 0.834
  flat lattice time: 1.115, 0.856
  ion-spacing cutoff: 1.140, 0.912
  T = 200 K: 1.238, 0.751
Pair dipole length = 0.4 nm; rate per pair / per ion at 3kT = 0.0215
Paired mobility with dipoles = 1099.9 cm2/Vs
N_c = 2.47e+19 cm^-3; n/N_c before = 0.0040
Electrons with donor depth 45 meV (cm^-3): before 9.577e+16, paired 3.929e+16, compensated 3.827e+16
Relative shift, 200 to 400 energy nodes = 2.2e-14
Relative shift, radial step 0.05 to 0.025 nm = 4.5e-04
OK
```
